# Equilibrium alignment of vacancy-oxygen centres in silicon under [100] stress: verification in Python

```python
"""
Vacancy-oxygen centre in silicon under uniaxial [100] stress.
Result under test: the six orientations split into two (C2 axis along the
stress) and four (C2 axis across it), with
    Delta = E_par - E_perp = sigma*(B_c - (B_o + B_s)/2)/(C11 - C12)
    f_par = exp(-Delta/kT)/(4 + 2 exp(-Delta/kT))
    f_perp = 1/(4 + 2 exp(-Delta/kT))        (populations per orientation)
sigma: stress, tension positive (GPa).  B: ground-state energy per unit strain
(eV), principal axes c (C2 axis), o (Si pair bridged by O), s (other Si pair).
C11, C12, C44: elastic constants (GPa).  Energies are in eV.
"""
import itertools
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize

K_B = k_joule / e_charge                      # eV/K
C11, C12, C44 = 166.0, 64.0, 80.0             # rough values for silicon
B_MODEL = (-5.0, -6.0, 11.0)                  # B_c, B_o, B_s, rough values
SIGMA, TEMP, T_COLD = -0.200, 125.0, 77.0
BARRIER, ATTEMPT = 0.38, 1.0e13               # eV, 1/s, rough values
X_AXIS = np.array([1.0, 0.0, 0.0])

ATOMS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
PAIRS = list(itertools.combinations(range(4), 2))


def unit(v):
    return np.asarray(v, float) / np.linalg.norm(v)


def axes_of(pair):
    a, b = pair
    c, d = [i for i in range(4) if i not in pair]
    return (unit(ATOMS[a] + ATOMS[b]), unit(ATOMS[a] - ATOMS[b]),
            unit(ATOMS[c] - ATOMS[d]))


def tensor_of(pair, principal):
    return sum(p * np.outer(u, u) for p, u in zip(principal, axes_of(pair)))


def strain_from_stress(stress):
    """Solve Hooke's law for a cubic crystal with the full 6x6 stiffness."""
    stiff = np.diag([C11 - C12] * 3 + [C44] * 3)
    stiff[:3, :3] += C12
    xx, yy, zz, yz, xz, xy = np.linalg.solve(stiff, np.array(
        [stress[0, 0], stress[1, 1], stress[2, 2],
         stress[1, 2], stress[0, 2], stress[0, 1]]))
    return np.array([[xx, xy / 2, xz / 2], [xy / 2, yy, yz / 2],
                     [xz / 2, yz / 2, zz]])


def energies(sigma, direction, principal=B_MODEL):
    n = unit(direction)
    strain = strain_from_stress(sigma * np.outer(n, n))
    return np.array([np.sum(tensor_of(p, principal) * strain) for p in PAIRS])


def boltzmann(levels, temp):
    weight = np.exp(-(levels - levels.min()) / (K_B * temp))
    return weight / weight.sum()


def delta_formula(sigma, principal=B_MODEL):
    bc, bo, bs = principal
    return sigma * (bc - (bo + bs) / 2) / (C11 - C12)


def populations_formula(delta, temp):
    r = np.exp(-delta / (K_B * temp))
    return r / (4 + 2 * r), 1 / (4 + 2 * r)


def multiplicities(levels):
    ordered = np.sort(levels)
    cuts = np.where(np.diff(ordered) > 1e-9)[0] + 1
    return sorted(len(part) for part in np.split(ordered, cuts))


parallel = np.array([abs(axes_of(p)[0] @ X_AXIS) > 0.9 for p in PAIRS])

# Symmetry: build the tetrahedral group and its subgroup keeping the x axis.
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        g = np.zeros((3, 3), int)
        for row in range(3):
            g[row, perm[row]] = signs[row]
        if {tuple(v) for v in ATOMS @ g.T} == {tuple(v) for v in ATOMS}:
            group.append(g)
index = {tuple(v): i for i, v in enumerate(ATOMS)}


def move(g, pair):
    return tuple(sorted(index[tuple(g @ ATOMS[i])] for i in pair))


stabiliser = [g for g in group if abs(g[0, 0]) == 1]
orbits = {frozenset(move(g, p) for g in stabiliser) for p in PAIRS}
orbit_sizes = sorted(len(o) for o in orbits)
site_order = sum(move(g, PAIRS[0]) == PAIRS[0] for g in group)
assert len(group) == 24 and site_order == 4 and len(stabiliser) == 8
assert orbit_sizes == [2, 4]
for g in group:
    for p in PAIRS:
        assert np.allclose(g @ tensor_of(p, B_MODEL) @ g.T,
                           tensor_of(move(g, p), B_MODEL))
for p, q in itertools.combinations(PAIRS, 2):
    assert not np.allclose(tensor_of(p, B_MODEL), tensor_of(q, B_MODEL))

# Level pattern for three stress directions, from Hooke's law.
pattern = {d: multiplicities(energies(SIGMA, d))
           for d in [(1, 0, 0), (1, 1, 1), (1, 1, 0)]}
assert pattern[(1, 0, 0)] == [2, 4]
assert pattern[(1, 1, 1)] == [3, 3]
assert pattern[(1, 1, 0)] == [1, 1, 4]

# Splitting formula against explicit tensors, also with nonzero trace.
rng = np.random.default_rng(4)
for _ in range(20):
    trial, stress_value = rng.normal(0, 8, 3), rng.uniform(-0.5, 0.5)
    lev = energies(stress_value, X_AXIS, trial)
    assert np.ptp(lev[parallel]) < 1e-12 and np.ptp(lev[~parallel]) < 1e-12
    assert abs(lev[parallel][0] - lev[~parallel][0]
               - delta_formula(stress_value, trial)) < 1e-12
levels = energies(SIGMA, X_AXIS)
delta = delta_formula(SIGMA)
e_par, e_perp = levels[parallel][0], levels[~parallel][0]
assert abs(e_par - 2 * delta / 3) < 1e-12 and abs(e_perp + delta / 3) < 1e-12
with_trace = energies(SIGMA, X_AXIS, tuple(b + 7.0 for b in B_MODEL))
assert np.allclose(boltzmann(with_trace, TEMP), boltzmann(levels, TEMP))

# Stress-space tensor from compliances, checked with arbitrary stresses.
s_unit = strain_from_stress(np.diag([1.0, 0.0, 0.0]))
s11, s12, s44 = s_unit[0, 0], s_unit[1, 1], 1 / C44
bc, bo, bs = B_MODEL
a_c = s11 * bc + s12 * (bo + bs)
a_mean = s11 * (bo + bs) / 2 + s12 * (bc + (bo + bs) / 2)
a_shear = s44 / 2 * (bo - bs) / 2
A_MODEL = (a_c, a_mean + a_shear, a_mean - a_shear)
for _ in range(10):
    m = rng.normal(size=(3, 3))
    m = m + m.T
    for p in PAIRS:
        assert abs(np.sum(tensor_of(p, A_MODEL) * m)
                   - np.sum(tensor_of(p, B_MODEL) * strain_from_stress(m))) < 1e-11
assert abs(SIGMA * (A_MODEL[0] - (A_MODEL[1] + A_MODEL[2]) / 2) - delta) < 1e-12

# Populations by direct minimisation of the free energy, both stress signs.
kT = K_B * TEMP


def minimum_free_energy(lev):
    def fractions(z):
        w = np.exp(np.append(z, 0.0))
        return w / w.sum()

    def free(z):
        f = fractions(z)
        return np.sum(f * (lev / kT + np.log(f)))
    found = minimize(free, np.zeros(5), method="BFGS", options={"gtol": 1e-7})
    return fractions(found.x)


for sign in (1, -1):
    f_num = minimum_free_energy(sign * levels)
    fp, fq = populations_formula(sign * delta, TEMP)
    # finite-difference gradients limit the minimiser to about 1e-6
    assert np.max(np.abs(f_num - np.where(parallel, fp, fq))) < 2e-5
f_par, f_perp = populations_formula(delta, TEMP)
t_par, t_perp = populations_formula(-delta, TEMP)

# Weak-stress law: its error must fall fourfold when the stress is halved.
errors = []
for small in (0.004, 0.002):
    f = boltzmann(energies(-small, X_AXIS), TEMP)
    x = delta_formula(-small) / kT
    errors.append([f[parallel][0] - (1 - 2 * x / 3) / 6,
                   f[~parallel][0] - (1 + x / 3) / 6])
error_ratio = np.array(errors[0]) / np.array(errors[1])
assert np.all(np.abs(error_ratio - 4) < 0.2)
lin_par, lin_perp = (1 - 2 * delta / kT / 3) / 6, (1 + delta / kT / 3) / 6
strong = boltzmann(energies(-20.0, X_AXIS), TEMP)
strong_tension = boltzmann(energies(20.0, X_AXIS), TEMP)
assert np.allclose(strong[~parallel], 0.25)
assert np.allclose(strong_tension[parallel], 0.5)

# Dichroism of a vibration polarised along the bridged Si pair.
f_all = boltzmann(levels, TEMP)
absorb = sum(f * axes_of(p)[1] ** 2 for f, p in zip(f_all, PAIRS))
dichroic = 2 * f_perp / (f_par + f_perp)
assert abs(absorb[0] / absorb[1] - dichroic) < 1e-12


# Kinetics: six-state rate matrix with hops between pairs sharing one atom.
def hop_rate(temp):
    return ATTEMPT * np.exp(-BARRIER / (K_B * temp))


def relaxation_rate(split, temp):
    y = split / (2 * K_B * temp)
    return hop_rate(temp) * (4 * np.exp(y) + 2 * np.exp(-y))


rates = np.zeros((6, 6))
for i, p in enumerate(PAIRS):
    for j, q in enumerate(PAIRS):
        if len(set(p) & set(q)) == 1:
            r = hop_rate(TEMP) * np.exp((levels[i] - levels[j]) / (2 * kT))
            rates[j, i] += r
            rates[i, i] -= r
lam = relaxation_rate(delta, TEMP)
for t in (0.3 / lam, 1.0 / lam, 3.0 / lam):
    now = expm(rates * t) @ np.full(6, 1 / 6)
    predicted = 2 * f_par + (1 / 3 - 2 * f_par) * np.exp(-lam * t)
    assert abs(now[parallel].sum() - predicted) < 1e-9
held = expm(rates * 600.0) @ np.full(6, 1 / 6)
assert np.max(np.abs(held - f_all)) < 1e-6
tau_cold = 1 / relaxation_rate(0.0, T_COLD)

# Sizes of neglected effects.
COOLING = 10.0 / 60.0                         # K/s


def cooling_rhs(t, y):
    temp = TEMP - COOLING * t
    h = np.exp(delta / (2 * K_B * temp))
    w = hop_rate(temp)
    return [-4 * w * h * y[0] + 2 * w / h * (1 - y[0])]


ramp = solve_ivp(cooling_rhs, (0, (TEMP - T_COLD) / COOLING), [2 * f_par],
                 method="LSODA", rtol=1e-9, atol=1e-12)
assert ramp.success
frozen_par = ramp.y[0, -1] / 2
frozen_perp = (1 - 2 * frozen_par) / 4
cold_eq = populations_formula(delta, T_COLD)[0]
assert cold_eq < frozen_par < f_par
f_tensor = [populations_formula(s * delta, TEMP)[0] for s in (0.9, 1.1)]
f_temp = [populations_formula(delta, TEMP + d)[0] for d in (-2, 2)]
tilt = np.radians(2.0)
tilted = energies(SIGMA, [np.cos(tilt), np.sin(tilt) / 2**0.5,
                          np.sin(tilt) / 2**0.5])
f_tilt = boltzmann(tilted, TEMP)
axial_strain = s11 * SIGMA
quadratic = 0.5 * 100.0 * axial_strain**2     # assumed curvature 100 eV
gpa_nm3 = 1e9 * 1e-27 / e_charge              # eV
density = 1e17 * 1e-21                        # nm^-3
interaction = bs**2 * density / (4 * np.pi * C44 * gpa_nm3)
charged = 2 * np.exp(-0.2 / kT)
assert max(quadratic, interaction) < 0.02 * delta and charged < 1e-6

print(f"T_d operations {len(group)}, site group order {site_order}, sets {orbit_sizes}")
for d, mult in pattern.items():
    print(f"level multiplicities, stress along {d}: {mult}")
print(f"input C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"input B_c, B_o, B_s: {bc:.1f}, {bo:.1f}, {bs:.1f} eV")
print(f"input stress: {SIGMA*1e3:.0f} MPa; temperature: {TEMP:.0f} K")
print(f"S11, S12, S44: {s11*1e3:.3f}, {s12*1e3:.3f}, {s44*1e3:.3f} 1e-3/GPa")
print(f"S11 - S12: {(s11-s12)*1e3:.3f} 1e-3/GPa")
print(f"strain along / across stress: {s11*SIGMA*1e3:.3f} / {s12*SIGMA*1e3:.3f} 1e-3")
print("A_c, A_o, A_s: " + ", ".join(f"{a*1e3:.2f}" for a in A_MODEL) + " meV/GPa")
print(f"kT at {TEMP:.0f} K: {kT*1e3:.3f} meV")
for p, lev, f in zip(PAIRS, levels, f_all):
    axis = np.round(axes_of(p)[0]).astype(int).tolist()
    print(f"C2 axis {axis}: energy {lev*1e3:.3f} meV, population {f:.4f}")
print(f"splitting Delta: {delta*1e3:.3f} meV = {delta/kT:.4f} kT")
print(f"Boltzmann ratio f_par/f_perp: {f_par/f_perp:.4f}")
print(f"compression f_par, f_perp: {f_par:.4f}, {f_perp:.4f}")
print(f"group totals, two / four: {2*f_par:.4f} / {4*f_perp:.4f}")
print(f"same tension f_par, f_perp: {t_par:.4f}, {t_perp:.4f}")
print(f"weak-stress estimate f_par, f_perp: {lin_par:.4f}, {lin_perp:.4f}")
print(f"weak-stress error ratio on halving: {error_ratio[0]:.3f}, {error_ratio[1]:.3f}")
print(f"dichroic ratio [100]/[010]: {dichroic:.4f}")
print(f"input barrier {BARRIER:.2f} eV, attempt rate {ATTEMPT:.0e} 1/s")
print(f"hop rate at {TEMP:.0f} K: {hop_rate(TEMP):.3e} 1/s")
print(f"relaxation time of group totals at {TEMP:.0f} K under load: {1/lam:.1f} s")
print(f"relaxation time of group totals at {T_COLD:.0f} K without load: {tau_cold:.2e} s")
print(f"cooling at {COOLING*60:.0f} K/min, frozen f_par, f_perp: "
      f"{frozen_par:.4f}, {frozen_perp:.4f}")
print(f"equilibrium f_par at {T_COLD:.0f} K, not reached: {cold_eq:.4f}")
print(f"f_par with tensor -10% / +10%: {f_tensor[0]:.4f} / {f_tensor[1]:.4f}")
print(f"f_par at T -2 K / +2 K: {f_temp[0]:.4f} / {f_temp[1]:.4f}")
print(f"2 deg tilt to [011], spread in the two: {np.ptp(tilted[parallel])*1e3:.3f} meV")
print(f"2 deg tilt to [011], spread in the four: {np.ptp(tilted[~parallel])*1e3:.3f} meV")
print(f"2 deg tilt, range of the four populations: "
      f"{f_tilt[~parallel].min():.4f} to {f_tilt[~parallel].max():.4f}")
print(f"quadratic strain term, assumed 100 eV curvature: {quadratic*1e3:.3f} meV")
print(f"elastic interaction scale at mean spacing, 1e17 cm^-3 (typical spread over orientations is over ten times larger): {interaction*1e3:.4f} meV")
print(f"negative fraction, Fermi level 0.2 eV below level: {charged:.1e}")
print("all tests passed")
```

Output:

```
T_d operations 24, site group order 4, sets [2, 4]
level multiplicities, stress along (1, 0, 0): [2, 4]
level multiplicities, stress along (1, 1, 1): [3, 3]
level multiplicities, stress along (1, 1, 0): [1, 1, 4]
input C11, C12, C44: 166, 64, 80 GPa
input B_c, B_o, B_s: -5.0, -6.0, 11.0 eV
input stress: -200 MPa; temperature: 125 K
S11, S12, S44: 7.670, -2.134, 12.500 1e-3/GPa
S11 - S12: 9.804 1e-3/GPa
strain along / across stress: -1.534 / 0.427 1e-3
A_c, A_o, A_s: -49.02, -28.62, 77.63 meV/GPa
kT at 125 K: 10.772 meV
C2 axis [1, 0, 0]: energy 9.804 meV, population 0.0566
C2 axis [0, 1, 0]: energy -4.902 meV, population 0.2217
C2 axis [0, 0, 1]: energy -4.902 meV, population 0.2217
C2 axis [0, 0, -1]: energy -4.902 meV, population 0.2217
C2 axis [0, -1, 0]: energy -4.902 meV, population 0.2217
C2 axis [-1, 0, 0]: energy 9.804 meV, population 0.0566
splitting Delta: 14.706 meV = 1.3652 kT
Boltzmann ratio f_par/f_perp: 0.2553
compression f_par, f_perp: 0.0566, 0.2217
group totals, two / four: 0.1132 / 0.8868
same tension f_par, f_perp: 0.3310, 0.0845
weak-stress estimate f_par, f_perp: 0.0150, 0.2425
weak-stress error ratio on halving: 4.018, 4.018
dichroic ratio [100]/[010]: 1.5932
input barrier 0.38 eV, attempt rate 1e+13 1/s
hop rate at 125 K: 4.776e-03 1/s
relaxation time of group totals at 125 K under load: 23.5 s
relaxation time of group totals at 77 K without load: 1.24e+11 s
cooling at 10 K/min, frozen f_par, f_perp: 0.0553, 0.2223
equilibrium f_par at 77 K, not reached: 0.0258
f_par with tensor -10% / +10%: 0.0638 / 0.0501
f_par at T -2 K / +2 K: 0.0555 / 0.0577
2 deg tilt to [011], spread in the two: 0.026 meV
2 deg tilt to [011], spread in the four: 1.048 meV
2 deg tilt, range of the four populations: 0.2109 to 0.2324
quadratic strain term, assumed 100 eV curvature: 0.118 meV
elastic interaction scale at mean spacing, 1e17 cm^-3 (typical spread over orientations is over ten times larger): 0.0019 meV
negative fraction, Fermi level 0.2 eV below level: 1.7e-08
all tests passed
```
